# Oxide growth by diffusion and interface reaction: the Deal–Grove law

## 1. What dimensions allow

A flat oxide of thickness $x$ grows on silicon. An oxidant dissolves in its outer face, diffuses inward with diffusivity $D$, and reacts at the inner face. Let $C^*$ be the dissolved concentration in equilibrium with the bulk gas, and $N$ the number of oxidant molecules built into unit volume of oxide. The reaction consumes $kC_i$ molecules per unit area and time, where $C_i$ is the concentration at the inner face and $k$ has the dimension of velocity.

No other constant in the problem contains a number of molecules, so if molecules are counted as a separate dimension, $C^*$ and $N$ can enter the thickness only through

$$\epsilon=\frac{C^*}{N}.$$

Start from bare silicon. If diffusion alone limits growth, the one length available is $\sqrt{Dt}$; if reaction alone limits it, the one length is $kt$:

$$x=\sqrt{Dt}\,f(\epsilon),\qquad x=kt\,g(\epsilon).$$

The first gives $x^2\propto t$, the second $x\propto t$. When both processes matter there is an intrinsic length $D/k$, and

$$x=\frac{D}{k}\,\Phi\!\left(\frac{k^2t}{D},\epsilon\right).$$

Dimensions do not supply $f$, $g$ or $\Phi$. The simple cases give the first two, and joining them gives the third for small $\epsilon$.

## 2. Simplest case: reaction alone

I measure $y$ inward from the outer face, in the frame of the oxide, which is taken as rigid. New oxide is added at the inner face $y=x(t)$; oxide already formed does not move in this frame, so diffusion needs no drift term:

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial y^2}.$$

If supply is very fast, $C=C^*$ everywhere. In time $dt$ the reaction consumes $kC^*dt$ molecules per unit area, and these build a layer containing $N\,dx$ molecules. Hence

$$N\frac{dx}{dt}=kC^*,\qquad x=\epsilon kt,$$

so $g(\epsilon)=\epsilon$.

For a finite supply, the balance at the moving face needs one more term. The arriving molecules either react or remain dissolved in the new layer $dx$:

$$-D\left.\frac{\partial C}{\partial y}\right|_{x}dt=N\,dx+C_i\,dx,\qquad N\frac{dx}{dt}=kC_i. \tag{1}$$

Since $C_i\le C^*$, the dissolved part is at most a fraction $\epsilon$ of the reacted part.

## 3. Second case: diffusion alone

Now let reaction and gas supply be very fast, so that $C=C^*$ at $y=0$ and $C_i=0$. Suppose first that the profile is a straight line. The flux is $DC^*/x$, and

$$N\frac{dx}{dt}=\frac{DC^*}{x}\;\Rightarrow\;x\,dx=\epsilon D\,dt\;\Rightarrow\;x^2=2\epsilon Dt. \tag{2}$$

The straight line is an assumption, because the oxide thickens while molecules cross it. This case can be solved without it. Dimensions suggest $C=F(\eta)$ with $\eta=y/(2\sqrt{Dt})$. Then

$$\frac{\partial C}{\partial t}=-\frac{\eta}{2t}F',\qquad \frac{\partial^2C}{\partial y^2}=\frac{F''}{4Dt},$$

and the diffusion equation becomes $F''=-2\eta F'$, so $F'\propto e^{-\eta^2}$. Put the face at $\eta=\lambda$, that is $x=2\lambda\sqrt{Dt}$. The boundary values $C^*$ and $0$ give

$$C=C^*\left[1-\frac{\operatorname{erf}\eta}{\operatorname{erf}\lambda}\right].$$

With $C_i=0$, the first balance in (1) reads

$$\frac{DC^*}{2\sqrt{Dt}}\,\frac{2e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}=N\lambda\sqrt{\frac Dt}.$$

Cancelling $\sqrt{D/t}$ leaves

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\epsilon. \tag{3}$$

For small $\lambda$, $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\approx1+\lambda^2$. With $z=2\lambda^2$,

$$z\left(1+\frac z3\right)\approx\epsilon\;\Rightarrow\;z\approx\epsilon-\frac{\epsilon^2}{3}.$$

Because $x^2=4\lambda^2Dt=2zDt$,

$$x^2=2\epsilon Dt\left(1-\frac{\epsilon}{3}+\dots\right). \tag{4}$$

The straight profile is thus the leading term in $\epsilon$. At $\epsilon=0.01$ the root of (3) gives the factor $0.996682$, against $1-\epsilon/3=0.996667$. At $\epsilon=0.5$ it gives $x^2/(Dt)=0.8641$, whereas (2) gives 1, so a strongly soluble oxidant would need the full problem.

## 4. Joining the processes, with a gas film

Let the gas have concentration $C_G$ in the bulk and $C_S$ at the oxide surface. A stagnant film of thickness $\delta$ and gas diffusivity $D_g$ passes

$$F=h_g(C_G-C_S),\qquad h_g=\frac{D_g}{\delta}.$$

For steam the reaction is $\mathrm{Si+2H_2O\to SiO_2+2H_2}$. Two hydrogen molecules leave for every two water molecules that enter, so the film has no net molar flow and needs no drift term.

Henry's law makes the dissolved concentration proportional to the partial pressure, $C=Hp$, and the ideal gas has $p=k_BT\,C_{\rm gas}$. Thus $C^*=Hk_BTC_G$, while just inside the outer face $C_0=Hk_BTC_S$. Substitution gives

$$F=h(C^*-C_0),\qquad h=\frac{h_g}{Hk_BT}=h_g\frac{C_G}{C^*}.$$

For small $\epsilon$, the oxidant stored in the oxide changes slowly compared with the amount reacting. The flux is then the same at every depth, and $C_i$ can be dropped beside $N$ in (1):

$$F=h(C^*-C_0)=\frac{D(C_0-C_i)}{x}=kC_i.$$

Each equality gives one concentration drop:

$$C^*-C_0=\frac Fh,\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk.$$

Their sum eliminates $C_0$ and $C_i$:

$$F=\frac{C^*}{1/h+x/D+1/k}. \tag{5}$$

The terms in the denominator are resistances in series. Letting $x\to0$ and $h\to\infty$ recovers $F=kC^*$ of section 2; letting $h,k\to\infty$ recovers $F=DC^*/x$ of section 3.

## 5. The growth law

Insert $N\,dx/dt=F$ in (5), multiply by the denominator and by $2D/N$:

$$\left[2x+2D\left(\frac1k+\frac1h\right)\right]\frac{dx}{dt}=\frac{2DC^*}{N}.$$

With

$$A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N},$$

this is $(2x+A)\,dx=B\,dt$. If the thickness is $x_i$ at $t=0$, and $D,k,h,C^*$ are constant, integration gives

$$x^2+Ax-x_i^2-Ax_i=Bt.$$

Putting the initial terms into a time shift produces the Deal–Grove law:

$$x^2+Ax=B(t+t_0),\qquad t_0=\frac{x_i^2+Ax_i}{B}. \tag{6}$$

Here $t_0$ is the time in which this same law would have grown $x_i$ from bare silicon. It need not be the actual age of the initial oxide, which may have formed under other conditions. The product of the roots of the quadratic is $-B(t+t_0)<0$, so one root is positive:

$$x=-\frac A2+\sqrt{\frac{A^2}{4}+B(t+t_0)}.$$

**Limits.** Write $\tau=t+t_0$. For $x\ll A$ the linear term dominates, and $x\approx(B/A)\tau$. For $x\gg A$ the quadratic term dominates, and $x\approx\sqrt{B\tau}$. Both terms on the left of (6) are positive, so $Ax<B\tau$ and $x^2<B\tau$: each limiting formula overestimates the thickness given by the full law. The linear one is too high by the fraction $x/A$, since $B\tau/A=x(1+x/A)$.

The change between them is gradual. From $\tau=(x^2+Ax)/B$,

$$\frac{d\ln\tau}{d\ln x}=\frac{x(2x+A)}{x^2+Ax}=\frac{2x+A}{x+A},\qquad \frac{d\ln x}{d\ln\tau}=\frac{x+A}{2x+A}. \tag{7}$$

The exponent falls from 1 to $1/2$. At $x=A/2$, where the diffusion resistance $x/D$ equals $1/k+1/h$, it is $3/4$.

**Return to dimensions.** Without a film, $A=2D/k$. Setting $X=kx/D$ and starting from bare silicon turns (6) into

$$X^2+2X=2\epsilon\frac{k^2t}{D}.$$

The two arguments of $\Phi$ have merged into their product. This merging belongs to the leading order in $\epsilon$, as (4) shows.

## 6. How much does the steady flux cost?

Section 3 gave the correction for fast reaction. For finite $k$ it follows from keeping the storage of oxidant. Neglect the film and write $\ell=D/k=A/2$ and $v=dx/dt$. Let $J(y)=-D\,\partial C/\partial y$. Integrating the diffusion equation from $y$ to the face, and using (1) there,

$$J(y)=(N+C_i)v+\int_y^x\frac{\partial C}{\partial t}\,dy'.$$

Divide by $D$ and integrate over $0<y<x$. In the double integral each depth $y'$ is counted for all $y<y'$, which gives a weight $y'$:

$$C^*-C_i=\frac{xv}{D}(N+C_i)+\frac1D\int_0^x y'\frac{\partial C}{\partial t}\,dy'. \tag{8}$$

The new terms are small, so the steady profile may be used in them:

$$C=C^*\left(1-\frac{y}{x+\ell}\right),\quad C_i=\frac{C^*\ell}{x+\ell},\quad \frac{\partial C}{\partial t}=\frac{C^*yv}{(x+\ell)^2}.$$

The integral in (8) is then $C^*vx^3/[3(x+\ell)^2]$. On the left, $C_i=Nv/k=Nv\ell/D$ by (1). Moving this to the right and multiplying by $D/N$ gives

$$\left[x+\ell+\epsilon q(x)\right]\frac{dx}{dt}=\epsilon D,\qquad q=\frac{x\ell}{x+\ell}+\frac{x^3}{3(x+\ell)^2}. \tag{9}$$

Since $q>0$, stored oxidant slows growth at this order. For $\ell\to0$, $q=x/3$, and integration gives $x^2(1+\epsilon/3)=2\epsilon Dt$, in agreement with (4). In general the thickness at a given time changes by

$$\delta x\approx-\frac{\epsilon}{x+\ell}\int_{x_i}^{x}q\,dx'. \tag{10}$$

This assumes that the profile starts close to the steady one.

## 7. Numbers for steam at 1273.15 K

The following are rough typical values for flat silicon in steam at 760 Torr: $D=6\times10^4\ \mathrm{nm^2/s}$, $k=500$ nm/s and $C^*=0.030\ \mathrm{nm^{-3}}$. An oxide density of 2.2 g/cm³ gives $22.05\ \mathrm{SiO_2}$ units per nm³. Each takes two water molecules, so $N=44.10\ \mathrm{nm^{-3}}$ and $\epsilon=6.80\times10^{-4}$.

For the film, $D_g=10\ \mathrm{cm^2/s}$ and $\delta=10$ mm give $h_g=1.00\times10^8$ nm/s. With $C_G=5.764\times10^{-3}\ \mathrm{nm^{-3}}$, $h=1.92\times10^7$ nm/s. Since $k/h=2.6\times10^{-5}$, the film hardly matters, and

$$A\approx\frac{2(6\times10^4)}{500}=240\ \mathrm{nm},$$
$$B=2(6\times10^4)(6.802\times10^{-4})=81.6\ \mathrm{nm^2/s},$$

or $B=0.294\ \mathrm{\mu m^2/h}$. An initial oxide of 20 nm contributes $20^2+240\times20=5200\ \mathrm{nm^2}$, so $t_0=5200/81.63=63.7$ s. After 7200 s,

$$x=-120+\sqrt{120^2+5200+81.63\times7200}\approx659\ \mathrm{nm}.$$

The linear formula alone would give 2470 nm and the parabolic one 770 nm. The second is still 17 % above the full law although $x$ is almost three times $A$. Reaching 500 nm takes

$$t=\frac{500^2+240\times500}{81.63}-63.7\approx4469\ \mathrm{s}=1.24\ \mathrm{h}.$$

The resistances show the change of control. The reaction term $1/k$ stays at $2.00\times10^{-3}$ s/nm, while $x/D$ rises from $3.33\times10^{-4}$ to $1.10\times10^{-2}$ s/nm. Accordingly $C_i/C^*$ falls from 0.857 to 0.154, and the growth rate from 0.292 to 0.052 nm/s.

Silicon atoms are conserved. With 49.94 atoms per nm³ in the crystal, the 639.3 nm of new oxide consumes $639.3\times22.05/49.94\approx282$ nm of silicon. The remainder of the new thickness lies above the former silicon surface.

**The steady-flux assumption.** At the end $x^2/D=7.2$ s, while $x/(dx/dt)$ is about 12,600 s, so diffusion has ample time to adjust. For (10), take $\ell=120$ nm and $u=x+\ell$, which runs from 140 to 779.3 nm. The two parts of $q$ are

$$\ell-\frac{\ell^2}{u}\quad\text{and}\quad\frac13\left(u-3\ell+\frac{3\ell^2}{u}-\frac{\ell^3}{u^2}\right).$$

Their integrals are about $5.20\times10^4$ and $4.26\times10^4\ \mathrm{nm^2}$. Hence

$$\delta x\approx-\frac{6.80\times10^{-4}\times9.46\times10^4}{779.3}\approx-0.083\ \mathrm{nm}.$$

A numerical solution of the full moving-boundary problem, started from the steady profile, also lags behind the law by 0.083 nm. With $\epsilon$ raised to 0.02 and 0.04, at fixed $D,k,h$ and fixed $Bt$, the lag becomes 2.41 and 4.78 nm: nearly proportional to $\epsilon$, as (10) requires.

## 8. Reading the coefficients from growth data

Subtract the initial terms from (6) and factor:

$$Bt=(x-x_i)(x+x_i+A).$$

Division by $B(x-x_i)$ gives

$$\frac{t}{x-x_i}=\frac{x+x_i}{B}+\frac AB. \tag{11}$$

A plot of the left side against $x+x_i$ is a straight line of slope $1/B$ and intercept $A/B$.

This was tested on thicknesses from the full diffusion problem, in which no steady flux is imposed. To make the film count, $h$ was set to 1000 nm/s, with the other parameters as above and twelve equally spaced times up to 7200 s. The line gave $A=359.98$ nm and $B=81.61\ \mathrm{nm^2/s}$; the formulas give 360.00 nm and $81.63\ \mathrm{nm^2/s}$.

The coefficients carry separate information. By Henry's law, $B$ is proportional to oxidant pressure, while $A$ does not depend on it at fixed $D,k,h$. Halving $C^*$ in the same test left $A$ unchanged to four digits and multiplied $B$ by 0.5001. The ratio

$$\frac BA=\frac{C^*}{N(1/k+1/h)}$$

does not contain $D$. Doubling $D$, with $k$, $h$ and $C^*$ held fixed, doubled $B$ and left $B/A$ unchanged, again to four digits. The temperature dependence of $B$ therefore reflects $DC^*$, and that of $B/A$ reflects $kC^*$ when the film is negligible.

Within the law (6), growth data do not determine every parameter. Multiply $C^*$ by a number $s$ and divide $D$, $k$ and $h$ by $s$: then $A$ and $B$ are unchanged. A separate measurement, of the solubility or of the diffusivity, is needed to split $DC^*$ into its factors.

## 9. The model beside a furnace

A steam furnace near 1273 K grows roughly half a micrometre of oxide in one to two hours, so the example lies in the usual range for isolation oxides. Its $k$ suits a fast crystal face such as (111). The common (100) face is slower by a rough factor of 1.7, which lowers the final thickness by 65 nm, to about 595 nm. This is the largest of the shifts estimated here; each of them changes one condition and holds the others fixed. Heavy doping can speed the reaction; an assumed doubling of $k$ adds 51 nm. Steam diluted by 10 % removes 39 nm. A furnace 5 K too hot adds 15 nm, with rough activation energies of 0.8 eV for $B$ and 2.0 eV for $B/A$. These shifts far exceed the 0.083 nm from unsteady diffusion and the 0.003 nm from the gas film.

The size of the dilution effect follows from (7). At fixed $A$, and with a small contribution from $x_i$, a change of $B$ acts like the same fractional change of $\tau$. The exponent at 659 nm is $899/1559=0.58$, so a 10 % loss of steam costs about 6 % of the thickness, rather than the 5 % of the purely parabolic regime.

Early errors fade. Two oxides that start at $x_i$ and $x_i+d$ keep a constant difference in $x^2+Ax$. For $x_i=20$ nm and $d=10$ nm that difference is

$$(30^2+240\times30)-(20^2+240\times20)=2900\ \mathrm{nm^2}.$$

Near the end it corresponds to $2900/(2\times659.3+240)\approx1.9$ nm. This matters for dry oxygen, where the first few tens of nanometres grow faster than the law predicts. A fitted $t_0$ can absorb that early excess in a thick film, but the law then does not describe the thin film itself.

Two further assumptions concern the chemistry. The reaction was taken as one-way. A rough free energy release of 3.4 eV per $\mathrm{SiO_2}$, shared by two water molecules, gives an equilibrium steam-to-hydrogen pressure ratio of

$$e^{-3.4\,\mathrm{eV}/(2k_BT)}=1.9\times10^{-7}.$$

The reverse reaction is thus negligible, provided hydrogen escapes and does not build up to pressures far above that of the steam. Dissolved water also reacts partly with the silica network. Here $C^*$ counts all of it, this total is assumed to follow Henry's law, and $D$ is an effective constant. This is a simplification: near 1273 K most of the water is bound as pairs of OH groups, so the equilibrium total rises roughly as the square root of the steam pressure, the effective diffusivity varies with concentration, and the steady profile of the total is no longer straight. Suppose that only molecular water moves and reacts, with the OH in local equilibrium. Its own steady profile is then still straight, so (6) and the proportionality of $B$ to pressure survive. With the same $A$, $B$ and $C^*$, the ratios $C_i/C^*$ of section 7 refer to the mobile water only (the total at the inner face ends near $0.39\,C^*$), and the lag from storage grows from 0.083 to about 0.12 nm.

Finally, the derivation is for a flat face. At a sharp corner the diffusion area changes with depth and growth stresses the oxide, which can alter $D$ and $k$. Equation (6) should not be carried over to such a shape without a new calculation. The remaining values are in the numerical output below.

## Table of computed values

```
temperature = 1273.15 K; pressure = 760 Torr
diffusivity D = 6e+04 nm^2/s; reaction k = 500 nm/s
dissolved water C* = 0.030 nm^-3
oxide density = 2.2 g/cm^3; M = 60.08 g/mol
SiO2 units n_ox = 22.05 nm^-3; N = 44.10 nm^-3
silicon atoms n_Si = 49.94 nm^-3
n_ox/n_Si = 0.442; eps = C*/N = 6.802e-04
gas diffusivity = 10 cm^2/s; film = 10 mm
gas density C_G = 5.764e-03 nm^-3
h_g = 1.00e+08 nm/s; h = 1.92e+07 nm/s; k/h = 2.6e-05
initial oxide = 20 nm; time = 7200 s
A = 240.0 nm; A/2 = 120.0 nm
B = 81.63 nm^2/s = 0.294 um^2/h
B/A = 0.3401 nm/s; t0 = 63.7 s
final thickness = 659.3 nm = 0.659 um
silicon consumed in this run = 282.3 nm
time to 500 nm = 4469 s = 1.24 h
linear limit alone = 2470 nm
parabolic limit alone = 770.0 nm
resistance 1/k = 2.00e-03 s/nm; 1/h = 5.20e-08 s/nm
x/D at start = 3.33e-04 s/nm; at end = 1.10e-02 s/nm
C_i/C* at start = 0.857; at end = 0.154
growth rate start = 0.2915 nm/s; end = 0.0524 nm/s
diffusion time x^2/D at end = 7.24 s
growth time x/(dx/dt) at end = 12589 s
growth exponent at x = A/2: 0.7500
test film h = 1000 nm/s: A law = 360.00 nm, full = 359.98 nm
same test: B law = 81.626 nm^2/s, full = 81.606 nm^2/s
half C*: A ratio = 1.0000, B ratio = 0.5001
double D: B/A ratio = 1.0000, B ratio = 2.0000
lag behind law: eps 0.02: 2.409 nm; eps 0.04: 4.780 nm
similarity factor at eps 0.01 = 0.996682
eps 0.5: d(x^2)/dt / D full = 0.8641, similarity = 0.8641
Changes of final thickness from neglected effects:
unsteady diffusion: -0.0825 nm
gas film, against no film: -0.0026 nm
temperature +5 K (E_B 0.8 eV, E_B/A 2.0 eV): +15.0 nm
steam pressure lower by 10 %: -38.7 nm
slower crystal face, k/1.7: -64.6 nm
heavy doping, k*2: +51.5 nm
extra early growth of 10 nm: +1.9 nm
reaction free energy released = 3.4 eV per SiO2
equilibrium steam/hydrogen pressure ratio = 1.9e-07
```
